EDGE DEAD WIDTH OF A NANOSHEET FROM LATERAL CONFINEMENT

PROBLEM

A long silicon nanosheet of width W = 20 nm at T = 300 K is modelled as follows. Length runs along x, width along y, thickness along z. The side walls at y = 0 and y = W are infinitely high, and the potential between them is flat. Electrons occupy one vertical subband with bottom energy E_z, measured before any lateral confinement is added. Its effective masses have their principal axes along x and y. Assumed parameters are m_x = 0.2 mₑ, m_y = 0.2 mₑ and a valley degeneracy g_v = 2; spin contributes a further factor 2. The Fermi level μ lies D = E_z − μ = 120 meV below E_z.

Find, for this model,
(a) the width lost to lateral confinement and the effective width that remains;
(b) the number of electrons and the magnitude of their charge per unit length;
(c) the local electron density at y = 2 nm from a side wall, relative to that of a very wide sheet;
(d) the rise of the Fermi level that restores the line density which the full width W would carry without edge loss.

SOLUTION, WITH COMMENTS IN THE MARGIN

Comment 1. What is compared with what.
The reference is a very wide sheet with the same E_z and the same μ. Let n_s be its electron density per area. If the narrow sheet holds N electrons per unit length, its effective width is defined by

W_eff = N/n_s,

and the dead width is W − W_eff. Both sheets share the floor E_z. The lowest lateral level of the narrow sheet lies above that floor, and this shift is part of the effect being counted.

Comment 2. What the nondegenerate limit costs.
For a state at energy E, put ε = (E − μ)/kT. The Fermi occupation is f = 1/(exp(ε) + 1), and the Boltzmann factor is exp(−ε) = f·[1 + exp(−ε)]. Every state here has E > E_z, apart from the band-bottom state of the wide sheet, so exp(−ε) does not exceed exp(−D/kT). Replacing f by exp(−ε) therefore overstates either electron count by at most the fraction exp(−D/kT) = 0.96 %. Boltzmann factors are used from here on.

Comment 3. The motion along x drops out of the ratio.
Define two thermal lengths,

λ_x = h/√(2π m_x kT), λ = h/√(2π m_y kT).

The Gaussian integral over wave number gives, per unit length along x,

∫ (dk_x/2π) exp(−ħ²k_x²/(2m_x kT)) = 1/λ_x.

In the wide sheet the integral over k_y gives 1/λ in the same way. With g = 2g_v,

n_s = [g/(λ_x λ)] exp(−D/kT).

In the narrow sheet the integral over k_y is replaced by a sum over lateral levels:

N = (g/λ_x) exp(−D/kT) S, S = Σ exp(−E_n/kT), n = 1, 2, 3, …

Division gives W_eff = λS. The mass m_x, the degeneracy g and the depth D have cancelled.

Comment 4. The levels in units of the thermal length.
The hard-wall states are ψ_n(y) = √(2/W) sin(nπy/W), with

E_n = h²n²/(8m_y W²), E_n/kT = πλ²n²/(4W²).

The second form follows from h²/(m_y kT) = 2πλ². The abbreviation t = λ²/(4W²) turns the sum into S = Σ exp(−πtn²).

Comment 5. Keep the position before summing.
Summing the local weights |ψ_n(y)|² shows where the charge is missing as well as how much is missing. Let

G(y) = Σ (2/W) sin²(nπy/W) exp(−πtn²), n ≥ 1.

Then n(y) = n_s λG(y) is the local density per area, and the integral of G from 0 to W is S.

Use 2 sin²(nπy/W) = 1 − cos(2πny/W). This expression vanishes at n = 0 and is even in n, so the sum over n ≥ 1 is half the sum over all integers:

G(y) = (1/2W) Σ [1 − cos(2πny/W)] exp(−πtn²), all integers n.

Poisson's summation formula holds for Gaussians and gives, for real u,

Σ cos(2πnu) exp(−πtn²) = t^(−1/2) Σ exp(−π(j − u)²/t),

where n and j both run over all integers. Apply it once with u = 0 and once with u = y/W. Since t^(−1/2) = 2W/λ,

λG(y) = Σ { exp(−4πj²W²/λ²) − exp(−4π(y − jW)²/λ²) }, all integers j.

At y = 0 and at y = W the two sets of exponentials cancel, as the hard walls require.

Comment 6. The half in λ/2.
Integrate λG(y) from 0 to W. The first set of exponentials is constant in y and contributes W Σ exp(−4πj²W²/λ²). In the second set, the shifted intervals for successive j join up to cover the whole line once:

Σ ∫₀^W exp(−4π(y − jW)²/λ²) dy = ∫ exp(−4πs²/λ²) ds = λ/2,

with the last integral over all real s. Hence

W_eff = W − λ/2 + r, r = 2W Σ exp(−4πj²W²/λ²), j = 1, 2, 3, …

The same half can be read from the levels. The sum of exp(−πtn²) over all integers is 2S + 1, while the corresponding integral is 2W/λ. The extra 1 is the term n = 0, which has no hard-wall state because its sine vanishes. Removing it lowers S by 1/2 and W_eff by λ/2.

Comment 7. When r may be dropped.
The ratio of r to the dead width λ/2 is 4w Σ exp(−4πj²w²), with w = W/λ. The derivative of w exp(−4πj²w²) carries the factor 1 − 8πj²w², which is negative for w ≥ 1. The ratio therefore falls as w grows beyond 1, and its largest value in that range is the one at w = 1, namely 1.39 × 10⁻⁵. No correction in powers of λ/W appears.

At W = λ/2 the expression W − λ/2 is zero, whereas S is a sum of positive terms. There r supplies the whole effective width and has to be kept.

Comment 8. Numbers for part (a).
The thermal energy is kT = 4.14 × 10⁻²¹ J, or 25.9 meV. The lateral mass is m_y = 1.82 × 10⁻³¹ kg. Thus

λ = h/√(2π m_y kT) = 9.62 nm.

The units are J s/√(kg J) = s √(J/kg) = m. The requirement W ≥ λ is met, and r = 1.1 × 10⁻²² nm is dropped. The results are

dead width λ/2 = 4.81 nm,
effective width W_eff = 20 nm − 4.81 nm = 15.2 nm.

The loss is 24.1 % of the width.

A direct sum over levels provides a check:

n = 1: E₁ = 4.70 meV, weight 0.8338
n = 2: E₂ = 18.8 meV, weight 0.4832
n = 3: E₃ = 42.3 meV, weight 0.1947
n = 4: E₄ = 75.2 meV, weight 0.0545
all higher levels together: weight 0.0122

The total is S = 1.5784, and λS = 15.2 nm agrees with W_eff.

Comment 9. Numbers for part (b).
With m_x the length λ_x is 9.62 nm, and g = 4. The wide-sheet density is

n_s = [g/(λ_x λ)] exp(−D/kT) = 4.16 × 10¹⁰ cm⁻².

Multiplication by the effective width gives

N = n_s W_eff = 6.32 µm⁻¹,
|Q| = eN = 1.01 × 10⁻¹² C/m.

Multiplying n_s by the full width instead would give 8.33 µm⁻¹.

Comment 10. The dead width is not an empty strip; part (c).
Near the wall at y = 0, with W well above λ, the term j = 0 gives

n(y)/n_s = 1 − exp(−4πy²/λ²).

The density vanishes at the wall and recovers smoothly. The missing area under this curve is

∫₀^∞ exp(−4πy²/λ²) dy = λ/4.

Each edge thus removes λ/4 = 2.41 nm, and the two edges together remove λ/2. At y = 2 nm,

n(y)/n_s = 0.419.

This point lies inside the strip of width λ/4, yet it carries charge. The length λ/4 locates an equivalent sharp edge that encloses the same number of electrons.

Comment 11. Raising the lowest level is only part of the loss; part (d).
In the Boltzmann limit, raising μ by Δμ multiplies N by exp(Δμ/kT). To restore the line density n_s W, with n_s kept at its original value, set

exp(Δμ/kT) W_eff = W, so Δμ = kT ln[W/(W − λ/2)] = 7.11 meV.

This exceeds E₁ = 4.70 meV. Raising μ by E₁ alone would give a width measure

exp(E₁/kT)(W − λ/2) = 18.2 nm,

which is still below W. The remaining deficit comes from the spacing of the higher levels.

The same calculation shows why the energy reference must be stated. If μ is held at a fixed depth below E₁ instead of below E_z, the factor exp(E₁/kT) enters the effective width. Expansion in λ/W then gives

W − λ/2 + πλ²/(4W) + …,

so corrections in powers of λ/W return. Their exponential smallness belongs to the reference E_z.

Comment 12. Several valley groups.
Suppose that groups i have different lateral masses, each with principal axes along x and y, and wide-sheet densities n_i at the common Fermi level. The derivation applies to each group, and the electron counts add:

N = Σ n_i (W − λ_i/2), up to the exponential terms.

The common dead width is therefore Σ n_i λ_i/(2 Σ n_i), an average weighted by density. A group with a larger lateral mass has a smaller λ_i and loses less width.

ANSWERS FOR THE MODEL

(a) Dead width 4.81 nm in total; effective width 15.2 nm.
(b) N = 6.32 µm⁻¹; |Q| = 1.01 × 10⁻¹² C/m.
(c) n(y)/n_s = 0.419 at y = 2 nm.
(d) Δμ = 7.11 meV.